# Where QED-HF and Lang-Firsov Mean Fields Succeed in a Cavity Dimer: verification in Python

```python
# Two electrons on two sites in a one-mode cavity (length gauge, no zero-point energy):
#   H = He + w b+b + sqrt(w W/2) D (b + b+) + (W/2) D^2,   D = n1 - n2.
# Result under test: QED-HF and variational Lang-Firsov (VLF) energies equal the
# Hartree-Fock energy of a Hubbard dimer with hopping T = t exp(-f^2 W/w) and
# repulsion V = U + 2W(1-f)^2 (f = 0 for QED-HF, f optimal for VLF), and the
# errors against exact diagonalization obey the bounds and limits tested below.
# t hopping, U repulsion, w photon energy, W = (lambda R)^2/4 coupling energy (eV).
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gamma

t, U, R, TOL = 1.2, 1.0, 2.0, 0.10      # eV, eV, angstrom, eV

# Electronic operators from fermion operators; modes: 1up, 2up, 1down, 2down
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])


def annihilator(k):
    out = np.eye(1)
    for j in range(4):
        out = np.kron(out, sign if j < k else lower if j == k else np.eye(2))
    return out


c = [annihilator(k) for k in range(4)]
num = [a.T @ a for a in c]
hop = c[0].T @ c[1] + c[2].T @ c[3]
sector = np.ix_([10, 9, 6, 5], [10, 9, 6, 5])   # one up and one down electron
He = (-t * (hop + hop.T) + U * (num[0] @ num[2] + num[1] @ num[3]))[sector]
D = (num[0] + num[2] - num[1] - num[3])[sector]
Dval = np.diag(D)


def hamiltonian(W, w, N=60):
    b = np.diag(np.sqrt(np.arange(1.0, N)), 1)
    one = np.eye(N)
    return (np.kron(He + 0.5 * W * D @ D, one)
            + w * np.kron(np.eye(4), np.diag(np.arange(N)))
            + np.sqrt(w * W / 2) * np.kron(D, b + b.T))


def exact(W, w, N=60):
    return eigh(hamiltonian(W, w, N), eigvals_only=True, subset_by_index=[0, 0])[0]


def dimer(T, V):                 # exact Hubbard dimer
    return 0.5 * (V - np.sqrt(V * V + 16 * T * T))


def dimer_hf(T, V):              # its unrestricted Hartree-Fock energy
    return np.where(V <= 2 * T, -2 * T + V / 2, -2 * T * T / np.maximum(V, 1e-12))


def corr(T, V):                  # determinant error of the dimer
    return float(dimer_hf(T, V) - dimer(T, V))


def dressed(f, W, w):
    return t * np.exp(-f * f * W / w), U + 2 * W * (1 - f) ** 2


def qedhf(W):
    return float(dimer_hf(t, U + 2 * W))


def vlf(W, w):
    grid = np.linspace(0, 1, 2001)
    best = grid[np.argmin(dimer_hf(*dressed(grid, W, w)))]
    res = minimize_scalar(lambda f: float(dimer_hf(*dressed(f, W, w))),
                          bounds=(max(0, best - 1e-3), min(1, best + 1e-3)),
                          method="bounded", options={"xatol": 1e-10})
    return float(res.fun), float(res.x)


# Explicit trial vectors: determinant with configuration-dependent coherent states
def trial_energy(H, W, w, up, down, f, shift):
    n = np.arange(H.shape[0] // 4)
    parts = []
    for amp, d in zip(np.kron(up, down), Dval):
        z = shift - f * np.sqrt(W / (2 * w)) * d
        parts.append(amp * np.exp(-z * z / 2) * np.power(z, n) / np.sqrt(gamma(n + 1.0)))
    v = np.concatenate(parts)
    return v @ H @ v / (v @ v)


def orbital(theta):
    return np.array([np.cos(theta), np.sin(theta)])


rng = np.random.default_rng(7)
for W, w in [(0.3, 0.7), (1.1, 2.3)]:
    H = hamiltonian(W, w)
    for _ in range(5):
        a1, a2 = rng.uniform(0, np.pi, 2)
        f = rng.uniform(0, 1)
        p, s = np.cos([2 * a1, 2 * a2]), np.sin([2 * a1, 2 * a2])
        shift = -(1 - f) * np.sqrt(W / (2 * w)) * p.sum()
        formula = (-t * np.exp(-f * f * W / w) * s.sum() + U / 2 * (1 + p[0] * p[1])
                   + W / 2 * (1 - f) ** 2 * (s @ s))
        direct = trial_energy(H, W, w, orbital(a1), orbital(a2), f, shift)
        assert abs(direct - formula) < 1e-8

# Free minimization over both orbitals, f and photon shift
for W, w in [(0.3, 1.0), (1.0, 1.5)]:
    H = hamiltonian(W, w, 40)
    for fixed in (True, False):
        found = []
        for _ in range(10):
            x0 = np.r_[rng.uniform(0, np.pi / 2, 2), rng.uniform(-0.4, 0.4),
                       rng.uniform(0, 1)]
            if fixed:
                fun = lambda x: trial_energy(H, W, w, orbital(x[0]), orbital(x[1]), 0, x[2])
                x0 = x0[:3]
            else:
                fun = lambda x: trial_energy(H, W, w, orbital(x[0]), orbital(x[1]), x[3], x[2])
            found.append(minimize(fun, x0, method="BFGS").fun)
        target = qedhf(W) if fixed else vlf(W, w)[0]
        assert abs(min(found) - target) < 1e-6


# Self-consistent polaritonic orbitals of QED-HF; their gap, unlike the energy,
# depends on the dipole origin, taken here at the midpoint of the dimer
def scf(W):
    X, Z = np.array([[0.0, 1.0], [1.0, 0.0]]), np.diag([1.0, -1.0])
    orbs = [orbital(0.5), orbital(np.pi / 2 - 0.5)]
    for _ in range(400):
        rho = [np.outer(v, v) for v in orbs]
        solved = [np.linalg.eigh(-t * X + U * np.diag(np.diag(rho[1 - k]))
                                 - W * Z @ rho[k] @ Z + W / 2 * np.eye(2))
                  for k in (0, 1)]
        orbs = [vec[:, 0] for _, vec in solved]
    gap = solved[0][0][1] - solved[0][0][0]
    return trial_energy(hamiltonian(W, 1.0), W, 1.0, orbs[0], orbs[1], 0, 0.0), gap


gaps = {}
for W in (0.2, 2.0):
    energy, gaps[W] = scf(W)
    s = min(1.0, 2 * t / (U + 2 * W))
    assert abs(energy - qedhf(W)) < 1e-8
    assert abs(gaps[W] - (2 * t / s - W)) < 1e-7

# Photon basis convergence, and the adiabatic energy is lowest at zero field
for W, w in [(4, 0.1), (1, 0.05), (0.15, 0.01), (4, 1), (4, 10)]:
    assert abs(exact(W, w) - exact(W, w, 100)) < 1e-6
for W in (0.1, 0.5, 1.0, 4.0):
    curve = [np.linalg.eigvalsh(He + 0.5 * np.linalg.matrix_power(
        q * np.eye(4) + np.sqrt(W) * D, 2))[0] for q in np.linspace(-6, 6, 241)]
    assert abs(min(curve) - dimer(t, U + 2 * W)) < 1e-10
    assert int(np.argmin(curve)) == 120

# Table of energies with all bounds tested
C0 = corr(t, U)
couplings, freqs = (0.1, 0.5, 1.0, 4.0), (0.1, 1.0, 3.0, 10.0, 50.0)
rows = []
for W in couplings:
    previous = np.inf
    for w in freqs:
        e = exact(W, w)
        ev, f = vlf(W, w)
        T, V = dressed(f, W, w)
        eq, s = qedhf(W), min(1.0, 2 * T / V)
        assert abs(f - w / (w + 2 * T / s)) < 1e-5
        assert max(dimer(t, U), dimer(t, U + 2 * W) - w / 2) <= e + 1e-8
        assert e <= dimer(T, V) + 1e-8 and e <= dimer(t, U + 2 * W) + 1e-8
        assert e <= ev <= eq + 1e-10 and e < previous
        assert eq - e <= min(corr(t, U + 2 * W) + w / 2, C0 + W) + 1e-8
        assert ev - e <= C0 + 2 * t * W / w + 1e-8
        previous = e
        rows.append((W, w, e, eq - e, ev - e, corr(T, V), f))

# Weak-coupling slopes dE/dW by one-sided differences
w_s, h = 2.0, 1e-3


def slope(energy):
    return (-3 * energy(0.0) + 4 * energy(h) - energy(2 * h)) / (2 * h)


ionic = 0.5 * (1 - U / np.sqrt(U * U + 16 * t * t))
Omega = U - dimer(t, U)
slopes = [slope(qedhf), slope(lambda W: vlf(W, w_s)[0]), slope(lambda W: exact(W, w_s))]
laws = [1.0, 2 * t / (2 * t + w_s), 2 * ionic * Omega / (Omega + w_s)]
assert np.allclose(slopes, laws, atol=1e-4)

# Strong coupling at fixed frequency: mean fields recover half the energy
W_big = 60.0
e_big = exact(W_big, 1.0, 150)
half_q, half_v = qedhf(W_big) / e_big, vlf(W_big, 1.0)[0] / e_big
assert abs(e_big * (U + 2 * W_big) / (-4 * t * t) - 1) < 0.03
assert abs(half_q - 0.5) < 0.02 and abs(half_v - 0.5) < 0.02

# Regions where the total error is below the tolerance
W_all = TOL - C0
W_none = brentq(lambda W: corr(t, U + 2 * W) - TOL, 0, 1)
W_back = brentq(lambda W: corr(t, U + 2 * W) - TOL, 3, 100)
peak = minimize_scalar(lambda V: -corr(t, V), bounds=(0.1, 20), method="bounded")


def limits(error, grid):
    above = np.array([error(w) > TOL for w in grid])
    change = np.flatnonzero(above[1:] != above[:-1])
    assert len(change) >= 1
    i = change[-1]
    return brentq(lambda w: error(w) - TOL, grid[i], grid[i + 1], xtol=1e-6), len(change)


q_limits = [(W,) + limits(lambda w: qedhf(W) - exact(W, w), np.geomspace(0.01, 1000, 36))
            for W in (0.10, 0.15)]
v_limits = [(W,) + limits(lambda w: vlf(W, w)[0] - exact(W, w),
                          np.geomspace(0.05, 60 * W, 36)) for W in (0.5, 1.0, 2.0)]
v_weak = max(vlf(0.1, w)[0] - exact(0.1, w) for w in np.geomspace(0.01, 1000, 36))

hartree = const.physical_constants["Hartree energy in eV"][0]
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10      # eV angstrom
print(f"t = {t:.2f} eV, U = {U:.2f} eV, R = {R:.2f} angstrom")
print(f"W = 1 eV is {1 / hartree:.5f} hartree")
print(f"mode volume at W = 1 eV: {np.pi * R * R * coulomb:.1f} angstrom^3")
print(f"bare dimer: exact {dimer(t, U):.4f} eV, HF {qedhf(0):.4f} eV")
print(f"bare determinant error C(t,U) = {C0:.4f} eV")
print(f"QED-HF spin symmetry breaks above W = {t - U / 2:.3f} eV")
for W in gaps:
    print(f"QED-HF orbital gap at W = {W:.1f} eV: {gaps[W]:.4f} eV")
for W in couplings:
    print(f"W = {W:.1f} eV: E(QED-HF) {qedhf(W):.4f}, C(t,U+2W) {corr(t, U + 2 * W):.4f} eV")
print("Table in eV (f has no unit); err = mean field - exact")
print("   W     w   E_exact  err_QEDHF err_VLF  det_VLF    f")
for r in rows:
    print("{:5.1f} {:5.1f} {:9.4f} {:9.4f} {:8.4f} {:8.4f} {:7.4f}".format(*r))
print(f"slopes dE/dW at w = {w_s:.1f} eV (no unit):")
print("  QED-HF {:.4f}, VLF {:.4f}, exact {:.4f}".format(*slopes))
print(f"ionic weight {ionic:.4f} (no unit), Omega = {Omega:.4f} eV")
print(f"largest C(t,V) = {-peak.fun:.4f} eV at V = {peak.x:.3f} eV")
print(f"tolerance on total error: {TOL:.2f} eV")
print(f"QED-HF within it at every w for W < {W_all:.4f} eV")
print(f"QED-HF outside it at every w for W from {W_none:.4f} to {W_back:.3f} eV")
for W, w, k in q_limits:
    print(f"QED-HF, W = {W:.2f} eV: good below w = {w:.3f} eV ({k} crossing)")
for W, w, k in v_limits:
    print(f"VLF, W = {W:.2f} eV: good above w = {w:.3f} eV ({k} crossing)")
print(f"VLF, W = 0.10 eV: largest error over scanned w {v_weak:.4f} eV")
print(f"W = {W_big:.0f} eV, w = 1 eV: exact energy {e_big:.5f} eV")
print(f"  fraction recovered: QED-HF {half_q:.4f}, VLF {half_v:.4f}")
print("every check passed")
```

It prints:

```
t = 1.20 eV, U = 1.00 eV, R = 2.00 angstrom
W = 1 eV is 0.03675 hartree
mode volume at W = 1 eV: 181.0 angstrom^3
bare dimer: exact -1.9515 eV, HF -1.9000 eV
bare determinant error C(t,U) = 0.0515 eV
QED-HF spin symmetry breaks above W = 0.700 eV
QED-HF orbital gap at W = 0.2 eV: 2.2000 eV
QED-HF orbital gap at W = 2.0 eV: 3.0000 eV
W = 0.1 eV: E(QED-HF) -1.8000, C(t,U+2W) 0.0739 eV
W = 0.5 eV: E(QED-HF) -1.4000, C(t,U+2W) 0.2000 eV
W = 1.0 eV: E(QED-HF) -0.9600, C(t,U+2W) 0.3702 eV
W = 4.0 eV: E(QED-HF) -0.3200, C(t,U+2W) 0.2800 eV
Table in eV (f has no unit); err = mean field - exact
   W     w   E_exact  err_QEDHF err_VLF  det_VLF    f
  0.1   0.1   -1.8763    0.0763   0.0723   0.0721  0.0401
  0.1   1.0   -1.8930    0.0930   0.0635   0.0627  0.2959
  0.1   3.0   -1.9124    0.1124   0.0567   0.0562  0.5581
  0.1  10.0   -1.9335    0.1335   0.0528   0.0526  0.8075
  0.1  50.0   -1.9471    0.1471   0.0517   0.0517  0.9543
  0.5   0.1   -1.6093    0.2093   0.1892   0.1865  0.0403
  0.5   1.0   -1.6771    0.2771   0.1277   0.1172  0.3038
  0.5   3.0   -1.7634    0.3634   0.0823   0.0760  0.5688
  0.5  10.0   -1.8627    0.4627   0.0582   0.0570  0.8115
  0.5  50.0   -1.9295    0.5295   0.0523   0.0522  0.9546
  1.0   0.1   -1.3425    0.3825   0.3607   0.3569  0.0337
  1.0   1.0   -1.4441    0.4841   0.2401   0.2063  0.3152
  1.0   3.0   -1.5925    0.6325   0.1234   0.1034  0.5834
  1.0  10.0   -1.7774    0.8174   0.0659   0.0625  0.8166
  1.0  50.0   -1.9076    0.9476   0.0530   0.0529  0.9550
  4.0   0.1   -0.6053    0.2853   0.2820   0.2817  0.0112
  4.0   1.0   -0.6622    0.3422   0.3055   0.2970  0.1226
  4.0   3.0   -0.8583    0.5383   0.3654   0.2891  0.5000
  4.0  10.0   -1.3336    1.0136   0.1260   0.0952  0.8474
  4.0  50.0   -1.7809    1.4609   0.0578   0.0570  0.9573
slopes dE/dW at w = 2.0 eV (no unit):
  QED-HF 1.0000, VLF 0.5455, exact 0.4745
ionic weight 0.3980 (no unit), Omega = 2.9515 eV
largest C(t,V) = 0.4041 eV at V = 4.002 eV
tolerance on total error: 0.10 eV
QED-HF within it at every w for W < 0.0485 eV
QED-HF outside it at every w for W from 0.2000 to 13.697 eV
QED-HF, W = 0.10 eV: good below w = 1.547 eV (1 crossing)
QED-HF, W = 0.15 eV: good below w = 0.416 eV (1 crossing)
VLF, W = 0.50 eV: good above w = 1.878 eV (1 crossing)
VLF, W = 1.00 eV: good above w = 4.159 eV (1 crossing)
VLF, W = 2.00 eV: good above w = 7.651 eV (1 crossing)
VLF, W = 0.10 eV: largest error over scanned w 0.0737 eV
W = 60 eV, w = 1 eV: exact energy -0.04798 eV
  fraction recovered: QED-HF 0.4961, VLF 0.5002
every check passed
```
